# Knight Shift and Sample Shape in Muon Spin Rotation: verification in Python

```python
"""
Muon frequency shift versus Knight shift in a magnetized sample.
Result under test (SI, field along a principal axis):
    (B_mu - B0)/B0 = K + (1/3 - N) * chi_app,   chi_app = chi/(1 + N chi)
    K = K0 + A x,   x = moment per cell / (mu_B B0)
    A = A_contact + D mu0 mu_B / v
N: demagnetizing factor at the muon; chi: volume susceptibility;
D: dipole sum inside a Lorentz sphere, as field/(mu0 M); v: cell volume.
Synthetic shifts come from explicit sums over dipoles filling the sample;
the analysis uses macroscopic factors and a reciprocal-space plane sum.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

MU_B = const.physical_constants["Bohr magneton"][0]
MU_MUON = abs(const.physical_constants["muon mag. mom."][0])
GAMMA_BAR = 2 * MU_MUON / const.h          # muon frequency per field, Hz/T


def explicit_dipole_sum(a, c, layer_radius, n_layers, shift_cells=0):
    """Field/(mu0 M) at a body-centre site, for moments along z and along x.
    layer_radius(z) is the sample radius at height z; lengths in angstrom."""
    heights = (np.arange(n_layers) - n_layers / 2 + 0.5) * c
    r_max = max(layer_radius(z) for z in heights)
    half = int(np.ceil(r_max / a)) + 1
    grid = (np.arange(-half, half) + 0.5) * a
    gx, gy = np.meshgrid(grid, grid, indexing="ij")
    rho2 = gx**2 + gy**2
    total_z = total_x = 0.0
    for z in heights:
        inside = rho2 <= layer_radius(z)**2
        dx2 = (gx[inside] - shift_cells * a)**2
        r2 = dx2 + gy[inside]**2 + z**2
        r5 = r2 * r2 * np.sqrt(r2)
        total_z += np.sum((3 * z**2 - r2) / r5)
        total_x += np.sum((3 * dx2 - r2) / r5)
    factor = a * a * c / (4 * np.pi)
    return factor * total_z, factor * total_x


def infinite_plate_sum(a, c, n_g=12, n_planes=8):
    """Field/(mu0 M) at the body centre of an infinite plate, moments normal,
    from the Fourier series of the field of each atomic plane."""
    total = 0.0
    for h in range(-n_g, n_g + 1):
        for k in range(-n_g, n_g + 1):
            g = 2 * np.pi * np.hypot(h, k) / a
            for p in range(n_planes):
                total += 2 * g * np.exp(-g * (p + 0.5) * c) * (-1)**(h + k)
    return 0.5 * c * total


def disc_n(r, radius, thickness):
    """Local axial N in the midplane: solid angle of both faces over 4 pi."""
    h = thickness / 2

    def integrand(phi):
        edge = -r * np.cos(phi) + np.sqrt(radius**2 - (r * np.sin(phi))**2)
        return 1 - h / np.hypot(h, edge)
    return 2 * quad(integrand, 0, 2 * np.pi)[0] / (4 * np.pi)


# ---- model parameters (round values) ----
a_cell, c_cell = 4.0, 5.0                  # angstrom
disc_radius, disc_thickness = 5.0, 0.5     # mm
A_contact_true = 0.020                     # T per mu_B
K0_true = 80e-6
mu_eff = 3.0                               # mu_B
B0 = 0.6                                   # T
temps = np.array([80.0, 100.0, 150.0, 200.0, 300.0])

volume = a_cell**2 * c_cell * 1e-30
scale = const.mu_0 * MU_B / volume         # T per mu_B
chi = const.mu_0 * (mu_eff * MU_B)**2 / (3 * const.k * temps * volume)

# ---- Lorentz term: plane sums against sums over a large sphere ----
cubic_plate = infinite_plate_sum(4.0, 4.0)
assert abs(cubic_plate + 2 / 3) < 1e-6
D = infinite_plate_sum(a_cell, c_cell) + 2 / 3
R_ball = 400.0


def ball(z):
    return np.sqrt(max(R_ball**2 - z**2, 0.0))


S_ball, _ = explicit_dipole_sum(a_cell, c_cell, ball, 160)
S_ball_off, _ = explicit_dipole_sum(a_cell, c_cell, ball, 160, 50)
assert abs(S_ball - D) < 1e-3
assert abs(S_ball_off - D) < 1e-3          # uniform field inside a sphere

# ---- finite plate: dipoles in a disc of the same aspect ratio ----
R_lat, layers = 1000.0, 20
assert np.isclose(layers * c_cell / R_lat, disc_thickness / disc_radius)
S_disc, S_disc_in = explicit_dipole_sum(a_cell, c_cell, lambda z: R_lat, layers)
S_disc_half, _ = explicit_dipole_sum(a_cell, c_cell, lambda z: R_lat, layers, 125)
N_disc = 1 - disc_thickness / np.hypot(disc_thickness, 2 * disc_radius)
N_half = disc_n(disc_radius / 2, disc_radius, disc_thickness)
N_in = (1 - N_disc) / 2
assert abs(disc_n(0.0, disc_radius, disc_thickness) - N_disc) < 1e-9
assert abs(S_disc - (D + 1 / 3 - N_disc)) < 1e-3
assert abs(S_disc_half - (D + 1 / 3 - N_half)) < 1e-3
assert abs(S_disc_in - (-D / 2 + 1 / 3 - N_in)) < 1e-3

# ---- magnetization of a sphere from matching the magnetic potential ----
H0s, His, ps, chis = sp.symbols("H0 Hi p chi", positive=True)
match = sp.solve([sp.Eq(-H0s + ps, -His),
                  sp.Eq(H0s + 2 * ps, (1 + chis) * His)], [His, ps], dict=True)[0]
assert sp.simplify(chis * match[His] / H0s - chis / (1 + chis / 3)) == 0


# ---- synthetic measurements and their analysis ----
def measurement(dipole_sum, n_factor):
    chi_app = chi / (1 + n_factor * chi)
    x = chi_app / scale                    # mu_B per tesla per cell
    return chi_app, x, K0_true + A_contact_true * x + dipole_sum * chi_app


chi_p, x_p, s_p = measurement(S_disc, N_disc)
chi_s, x_s, s_s = measurement(S_ball, 1 / 3)
chi_i, x_i, s_i = measurement(S_disc_in, N_in)
K_p = s_p - (1 / 3 - N_disc) * chi_p
A_raw = np.polyfit(x_p, s_p, 1)[0]
A_infinite = np.polyfit(x_p, s_p - (1 / 3 - 1) * chi_p, 1)[0]
A_plate, K0_plate = np.polyfit(x_p, K_p, 1)
A_sphere, K0_sphere = np.polyfit(x_s, s_s, 1)
A_raw_in = np.polyfit(x_i, s_i, 1)[0]
A_dip = D * scale
contact_plate, contact_sphere = A_plate - A_dip, A_sphere - A_dip
contact_rotation = (A_raw + 2 * A_raw_in) / 3
for recovered in (contact_plate, contact_sphere, contact_rotation):
    assert abs(recovered - A_contact_true) < 2e-4
assert abs(A_plate - A_sphere) < 2e-4
assert abs(K0_plate - K0_true) < 1e-6 and abs(K0_sphere - K0_true) < 1e-6
assert A_raw < 0 < A_plate                 # raw slope is opposite in sign to the site coupling
assert abs(A_infinite - A_plate) > 0.05 * A_plate

# ---- printed numbers ----
i = 1                                      # index of the detailed temperature
ppm = 1e6
f0 = GAMMA_BAR * B0
print(f"Cell edges a, c: {a_cell:.1f}, {c_cell:.1f} angstrom")
print(f"Cell volume: {volume*1e30:.1f} angstrom^3")
print(f"Disc radius, thickness: {disc_radius:.1f}, {disc_thickness:.1f} mm")
print(f"Effective moment: {mu_eff:.1f} mu_B")
print(f"Chosen contact coupling: {A_contact_true:.4f} T/mu_B")
print(f"Chosen constant shift K0: {K0_true*ppm:.1f} ppm")
print(f"Applied field: {B0:.2f} T")
print(f"Muon frequency per field: {GAMMA_BAR/1e6:.3f} MHz/T")
print(f"Reference frequency: {f0/1e6:.3f} MHz")
print(f"mu0 mu_B / v: {scale:.4f} T/mu_B")
print(f"Simple cubic infinite-plate sum: {cubic_plate:.6f} (dimensionless)")
print(f"D along c, plane sum: {D:.5f} (dimensionless)")
print(f"Dipole sum, sphere centre: {S_ball:.5f} (dimensionless)")
print(f"Dipole sum, sphere half radius: {S_ball_off:.5f} (dimensionless)")
print(f"N, disc centre, field normal: {N_disc:.5f} (dimensionless)")
print(f"N, disc half radius, field normal: {N_half:.5f} (dimensionless)")
print(f"N, disc centre, field in plane: {N_in:.5f} (dimensionless)")
print(f"Disc centre, normal, dipole sum: {S_disc:.5f} (dimensionless)")
print(f"Disc centre, normal, D+1/3-N: {D+1/3-N_disc:.5f} (dimensionless)")
print(f"Disc half radius, dipole sum: {S_disc_half:.5f} (dimensionless)")
print(f"Disc half radius, D+1/3-N: {D+1/3-N_half:.5f} (dimensionless)")
print(f"Disc centre, in plane, dipole sum: {S_disc_in:.5f} (dimensionless)")
print(f"Disc centre, in plane, -D/2+1/3-N: {-D/2+1/3-N_in:.5f} (dimensionless)")
print("T [K] | chi [1e-3, SI] | plate x [1/T] | plate s, K; sphere s [ppm]")
for j, T in enumerate(temps):
    print(f"{T:.0f} | {chi[j]*1e3:.4f} | {x_p[j]:.6f} | "
          f"{s_p[j]*ppm:.1f}, {K_p[j]*ppm:.1f}; {s_s[j]*ppm:.1f}")
print(f"Detailed temperature: {temps[i]:.0f} K")
print(f"Plate M/H0: {chi_p[i]*1e3:.4f} 1e-3 (SI)")
print(f"Sphere M/H0: {chi_s[i]*1e3:.4f} 1e-3 (SI)")
print(f"Plate contact term: {A_contact_true*x_p[i]*ppm:.1f} ppm")
print(f"Plate near-dipole term: {D*chi_p[i]*ppm:.1f} ppm")
print(f"Plate Lorentz term: {chi_p[i]/3*ppm:.1f} ppm")
print(f"Plate demagnetizing term: {-N_disc*chi_p[i]*ppm:.1f} ppm")
print(f"Plate frequency shift: {s_p[i]*f0/1e3:.2f} kHz")
print(f"Sphere frequency shift: {s_s[i]*f0/1e3:.2f} kHz")
print(f"Line offset, half radius minus centre: "
      f"{(N_disc-N_half)*chi_p[i]*ppm:.1f} ppm")
print(f"Raw plate slope, field normal: {A_raw:.4f} T/mu_B")
print(f"Raw plate slope, field in plane: {A_raw_in:.4f} T/mu_B")
print(f"Plate slope corrected with N = 1: {A_infinite:.4f} T/mu_B")
print(f"Plate slope corrected with finite N: {A_plate:.4f} T/mu_B")
print(f"Sphere slope, uncorrected: {A_sphere:.4f} T/mu_B")
print(f"Near-dipole coupling: {A_dip:.4f} T/mu_B")
print(f"Contact coupling from plate: {contact_plate:.4f} T/mu_B")
print(f"Contact coupling from sphere: {contact_sphere:.4f} T/mu_B")
print(f"Contact coupling from rotation mean: {contact_rotation:.4f} T/mu_B")
print(f"Recovered K0, plate and sphere: {K0_plate*ppm:.1f}, "
      f"{K0_sphere*ppm:.1f} ppm")
print(f"Total coupling from plate: {A_plate*1e4:.0f} G/mu_B")
print("PASS")
```

Printed output:

```
Cell edges a, c: 4.0, 5.0 angstrom
Cell volume: 80.0 angstrom^3
Disc radius, thickness: 5.0, 0.5 mm
Effective moment: 3.0 mu_B
Chosen contact coupling: 0.0200 T/mu_B
Chosen constant shift K0: 80.0 ppm
Applied field: 0.60 T
Muon frequency per field: 135.539 MHz/T
Reference frequency: 81.323 MHz
mu0 mu_B / v: 0.1457 T/mu_B
Simple cubic infinite-plate sum: -0.666667 (dimensionless)
D along c, plane sum: 0.22361 (dimensionless)
Dipole sum, sphere centre: 0.22359 (dimensionless)
Dipole sum, sphere half radius: 0.22356 (dimensionless)
N, disc centre, field normal: 0.95006 (dimensionless)
N, disc half radius, field normal: 0.93789 (dimensionless)
N, disc centre, field in plane: 0.02497 (dimensionless)
Disc centre, normal, dipole sum: -0.39312 (dimensionless)
Disc centre, normal, D+1/3-N: -0.39312 (dimensionless)
Disc half radius, dipole sum: -0.38095 (dimensionless)
Disc half radius, D+1/3-N: -0.38095 (dimensionless)
Disc centre, in plane, dipole sum: 0.19656 (dimensionless)
Disc centre, in plane, -D/2+1/3-N: 0.19656 (dimensionless)
T [K] | chi [1e-3, SI] | plate x [1/T] | plate s, K; sphere s [ppm]
80 | 3.6695 | 0.025102 | -855.5, 1399.7; 1402.6
100 | 2.9356 | 0.020095 | -668.9, 1136.5; 1138.4
150 | 1.9570 | 0.013409 | -419.7, 785.0; 785.8
200 | 1.4678 | 0.010062 | -295.0, 609.0; 609.4
300 | 0.9785 | 0.006711 | -170.1, 432.8; 433.0
Detailed temperature: 100 K
Plate M/H0: 2.9274 1e-3 (SI)
Sphere M/H0: 2.9327 1e-3 (SI)
Plate contact term: 401.9 ppm
Plate near-dipole term: 654.6 ppm
Plate Lorentz term: 975.8 ppm
Plate demagnetizing term: -2781.2 ppm
Plate frequency shift: -54.40 kHz
Sphere frequency shift: 92.58 kHz
Line offset, half radius minus centre: 35.6 ppm
Raw plate slope, field normal: -0.0373 T/mu_B
Raw plate slope, field in plane: 0.0486 T/mu_B
Plate slope corrected with N = 1: 0.0598 T/mu_B
Plate slope corrected with finite N: 0.0526 T/mu_B
Sphere slope, uncorrected: 0.0526 T/mu_B
Near-dipole coupling: 0.0326 T/mu_B
Contact coupling from plate: 0.0200 T/mu_B
Contact coupling from sphere: 0.0200 T/mu_B
Contact coupling from rotation mean: 0.0200 T/mu_B
Recovered K0, plate and sphere: 80.0, 80.0 ppm
Total coupling from plate: 526 G/mu_B
PASS
```
